# Debugging a numerical check: Saturation current of a long metallic nanotube from immediate phonon emission

```python
# Result under test: a long metallic carbon nanotube whose electrons backscatter
# by emitting an optical phonon (energy W) as soon as a final state is free
# carries the saturation current I0 = (4 e / h) W, about 25 uA for W = 0.16 eV.
# Symbols: R, L = occupations of right and left movers against band energy;
# "right" is the direction of the electric force on an electron.
# Energies in eV, lengths in nm, fields in V/nm inside the functions.
import numpy as np
from scipy.constants import e, h, k as k_boltzmann
from scipy.special import expit

W = 0.16                    # optical phonon energy, eV
FIELD = 1.0e-3              # V/nm, equal to 1 V/um
EMISSION_PATH = 15.0        # nm, rough effective value fitted to high-bias data
ELASTIC_PATH = 1000.0       # nm, rough typical value
TUBE_LENGTH = 3000.0        # nm
AMBIENT = 300.0             # K
HOT_PHONONS = 800.0         # K, illustrative hot-phonon case
THERMAL_CONDUCTANCE = 0.15  # W/(K m), rough value for tube on a substrate
BURNING = 870.0             # K, rough burning temperature in air
HOPPING = 2.7               # eV, tight-binding hopping, rough value
LATTICE = 0.246             # nm, period along an armchair tube
N_TUBE = 10                 # the tube is (10,10)

conductance = 4 * e**2 / h                 # siemens, four open channels
I0 = conductance * W * 1e6                 # uA


def armchair_tube(n, points):
    """Bands and slopes dE/dk of an (n,n) tube from its full Hamiltonian."""
    bond = LATTICE / np.sqrt(3)
    around = 3 * n * bond
    cell = [(0, 0), (LATTICE / 2, bond / 2),
            (LATTICE / 2, 1.5 * bond), (0, 2 * bond)]
    atoms = np.array([(x, y + 3 * bond * c) for c in range(n) for x, y in cell])
    wave = 2 * np.pi / LATTICE * np.arange(points) / points
    ham = np.zeros((points, 4 * n, 4 * n), complex)
    dham = np.zeros_like(ham)
    dy = atoms[None, :, 1] - atoms[:, None, 1]
    dy = dy - around * np.round(dy / around)
    for image in (-1, 0, 1):
        dx = atoms[None, :, 0] - atoms[:, None, 0] + image * LATTICE
        linked = np.abs(np.hypot(dx, dy) - bond) < 0.01 * bond
        term = -HOPPING * linked * np.exp(1j * wave[:, None, None] * dx)
        ham += term
        dham += 1j * dx * term
    bands, states = np.linalg.eigh(ham)
    slopes = np.sum(states.conj() * (dham @ states), axis=1).real
    return bands, slopes, wave[1] - wave[0], around / np.pi


def steady_state(field, emission, elastic=np.inf, forward=np.inf, occupancy=0.0):
    """Steady Boltzmann solution in a uniform field.
    Each cycle shifts the occupations by one energy cell, then scatters.
    Returns current (uA), energies, R, L."""
    m = 160                                # cells per phonon energy
    cell = W / m
    energy = (np.arange(12 * m) + 0.5) * cell - 6 * W
    R = (energy < 0).astype(float)
    L = R.copy()
    travel = cell / field                  # nm covered in one cycle
    p_back, p_el, p_fwd = [-np.expm1(-travel / path)
                           for path in (emission, elastic, forward)]

    def net(high, low):                    # emission minus absorption
        return ((1 + occupancy) * high * (1 - low)
                - occupancy * low * (1 - high))

    change = 1.0
    for cycle in range(8000):
        R_old, L_old = R, L
        R = np.concatenate(([1.0], R_old[:-1]))
        L = np.concatenate((L_old[1:], [0.0]))
        R_mid, L_mid = (R + R_old) / 2, (L + L_old) / 2
        dR, dL = np.zeros_like(R), np.zeros_like(L)
        flow = p_back * net(R[m:], L[:-m])
        dR[m:] -= flow
        dL[:-m] += flow
        emitted = flow.sum()
        flow = p_back * net(L[m:], R[:-m])
        dL[m:] -= flow
        dR[:-m] += flow
        emitted += flow.sum()
        if p_fwd > 0:
            for f, df in ((R, dR), (L, dL)):
                flow = p_fwd * net(f[m:], f[:-m])
                df[m:] -= flow
                df[:-m] += flow
                emitted += flow.sum()
        if p_el > 0:
            flow = p_el * (R - L)
            dR -= flow
            dL += flow
        R, L = R + dR, L + dL
        if cycle % 100 == 99:
            change = max(np.abs(R - R_old).max(), np.abs(L - L_old).max())
            if change < 1e-8:
                break
    assert change < 1e-6, "steady state not reached"
    assert max(R[-1], L[-1], 1 - R[0], 1 - L[0]) < 1e-3, "energy range too small"
    excess = np.sum(R_mid - L_mid)
    # electrical power must equal the power given to phonons
    assert abs(emitted * m / excess - 1) < 1e-3
    return conductance * excess * cell * 1e6, energy, R_mid, L_mid


def phonon_number(temperature):
    return 1 / np.expm1(W * e / (k_boltzmann * temperature))


# Channel count and cancellation of velocity, from the complete tube.
bands, slopes, dk, diameter = armchair_tube(N_TUBE, 1000)
edge = np.where(slopes > 0, W / 2, -W / 2)
filled = expit(-(bands - edge) / 0.02)
I_tube = 2 * e**2 / h * np.sum(slopes * filled) * dk * 1e6
assert abs(I_tube / I0 - 1) < 1e-4
next_subband = bands[:, 2 * N_TUBE + 1].min()
hbar_v = np.sqrt(3) / 2 * LATTICE * HOPPING
assert abs(next_subband / (2 * hbar_v / diameter) - 1) < 0.05
assert 24 < I0 < 26

# Emission only: for FIELD * path well below W, the path must hardly matter.
paths = (5.0, 15.0, 40.0)
path_currents = []
for path in paths:
    current, energy, R, L = steady_state(FIELD, path)
    path_currents.append(current)
    assert abs(current / I0 - 1) < 0.01
    if path == EMISSION_PATH:
        # finite energy cells limit the agreement of the edge shape
        blur = FIELD * path
        shape_error = max(np.abs(R - expit(-(energy - W / 2) / blur)).max(),
                          np.abs(L - expit(-(energy + W / 2) / blur)).max())
        assert shape_error < 0.015

# Elastic backscattering added: approach to saturation with field.
fields = (0.5e-3, 1.0e-3, 2.0e-3)
approach = []
for field in fields:
    solved = steady_state(field, EMISSION_PATH, ELASTIC_PATH)[0]
    I_elastic = conductance * field * ELASTIC_PATH * 1e6
    formula = 1 / (1 / I0 + 1 / I_elastic)
    approach.append((field, solved, formula))
    assert abs(solved / formula - 1) < 0.02
    # slack of half a percent for the finite energy cell
    assert solved > formula * 0.995
I_base = approach[1][1]

# Effects left out of the estimate, added one after another.
I_forward = steady_state(FIELD, EMISSION_PATH, ELASTIC_PATH, EMISSION_PATH)[0]
n_ambient = phonon_number(AMBIENT)
I_ambient = steady_state(FIELD, EMISSION_PATH, ELASTIC_PATH, EMISSION_PATH,
                         n_ambient)[0]
power = I_ambient * FIELD * 1e3            # uA times V/um equals W/m
T_heated = AMBIENT + power / THERMAL_CONDUCTANCE
n_heated = phonon_number(T_heated)
I_heated = steady_state(FIELD, EMISSION_PATH, ELASTIC_PATH, EMISSION_PATH,
                        n_heated)[0]
n_hot = phonon_number(HOT_PHONONS)
I_hot = steady_state(FIELD, EMISSION_PATH, ELASTIC_PATH, EMISSION_PATH, n_hot)[0]
burning_field = (BURNING - AMBIENT) * THERMAL_CONDUCTANCE / I_ambient
tube_voltage = FIELD * TUBE_LENGTH
contact_voltage = I_base * 1e-6 / conductance

print(f"Phonon energy W: {W:.2f} eV")
print(f"Four-channel conductance 4e^2/h: {conductance*1e6:.1f} uS")
print(f"Saturation current I0 = (4e/h)W: {I0:.2f} uA")
print(f"Same current from full (10,10) tube bands: {I_tube:.2f} uA")
print(f"Field: {FIELD*1e3:.1f} V/um")
print(f"Tube length: {TUBE_LENGTH/1e3:.1f} um")
print(f"Threshold length W/(eF): {W/FIELD:.0f} nm")
print(f"Emission mean free path: {EMISSION_PATH:.0f} nm")
print(f"Elastic mean free path: {ELASTIC_PATH:.0f} nm")
print(f"Edge blur e F l: {blur:.3f} eV")
print(f"Largest occupation error of Fermi-shaped edge: {shape_error:.4f}")
for path, current in zip(paths, path_currents):
    print(f"Emission only, path {path:.0f} nm: current {current:.2f} uA")
for field, solved, formula in approach:
    print(f"With elastic, {field*1e3:.1f} V/um: "
          f"solved {solved:.2f} uA, formula {formula:.2f} uA")
print("Each of the next currents includes elastic scattering, 1 V/um")
print(f"Forward emission added (path 15 nm): {I_forward:.2f} uA")
print(f"Phonon occupation at {AMBIENT:.0f} K: {n_ambient:.5f}")
print(f"Also with that occupation: {I_ambient:.2f} uA")
print(f"Heat per length: {power:.1f} W/m")
print(f"Thermal conductance per length: {THERMAL_CONDUCTANCE:.2f} W/(K m)")
print(f"Tube temperature from that heat: {T_heated:.0f} K")
print(f"Phonon occupation at that temperature: {n_heated:.4f}")
print(f"Current at that temperature: {I_heated:.2f} uA")
print(f"Phonon occupation at {HOT_PHONONS:.0f} K: {n_hot:.3f}")
print(f"Current with {HOT_PHONONS:.0f} K optical phonons: {I_hot:.2f} uA")
print(f"Rough burning temperature in air: {BURNING:.0f} K")
print(f"Field at which heating reaches it, for the same current as in the heat per length: {burning_field:.1f} V/um")
print(f"Voltage along the tube: {tube_voltage:.2f} V")
print(f"Sum of the potential steps at ideal contacts: {contact_voltage:.3f} V")
print(f"Ballistic current at tube voltage: {conductance*tube_voltage*1e6:.0f} uA")
print(f"Thermal energy kT at 300 K: {k_boltzmann*AMBIENT/e:.4f} eV")
print(f"Tube diameter: {diameter:.2f} nm")
print(f"Next subband edge above crossing: {next_subband:.2f} eV")
print(f"Interband tunnelling distance: {2*next_subband/FIELD:.0f} nm")
print(f"Midgap decay length of that subband: {hbar_v/next_subband:.2f} nm")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 125, in <module>
    current, energy, R, L = steady_state(FIELD, path)
                            ^^^^^^^^^^^^^^^^^^^^^^^^^
  File "check.py", line 98, in steady_state
    assert change < 1e-6, "steady state not reached"
           ^^^^^^^^^^^^^
AssertionError: steady state not reached
```

Likely cause: The fault was in the program's energy grid, not in the physics. Every cycle moves right movers up one cell and left movers down one cell, and with an even number of cells (160) per phonon energy the emission linked only cells of one parity, so the grid split into two independent halves with edges one cell apart. The occupations then alternated between two patterns for ever, and the test for a steady state rightly failed. The phonon energy now spans an odd number of cells (161), which gives the two halves the same mean edge, so the occupations settle even in the emission-only run, where the halves stay independent; no test, tolerance or physical parameter is changed.

Diff:

```diff
@@ -53,5 +53,8 @@
     Each cycle shifts the occupations by one energy cell, then scatters.
     Returns current (uA), energies, R, L."""
-    m = 160                                # cells per phonon energy
+    # Cells per phonon energy. The number must be odd: opposite shifts by one
+    # cell keep even and odd cells apart, and an even number would leave two
+    # unconnected grids whose edges differ by one cell.
+    m = 161
     cell = W / m
     energy = (np.arange(12 * m) + 0.5) * cell - 6 * W
```

Output now:

```
Phonon energy W: 0.16 eV
Four-channel conductance 4e^2/h: 155.0 uS
Saturation current I0 = (4e/h)W: 24.79 uA
Same current from full (10,10) tube bands: 24.79 uA
Field: 1.0 V/um
Tube length: 3.0 um
Threshold length W/(eF): 160 nm
Emission mean free path: 15 nm
Elastic mean free path: 1000 nm
Edge blur e F l: 0.015 eV
Largest occupation error of Fermi-shaped edge: 0.0001
Emission only, path 5 nm: current 24.79 uA
Emission only, path 15 nm: current 24.79 uA
Emission only, path 40 nm: current 24.89 uA
With elastic, 0.5 V/um: solved 18.77 uA, formula 18.78 uA
With elastic, 1.0 V/um: solved 21.38 uA, formula 21.37 uA
With elastic, 2.0 V/um: solved 23.01 uA, formula 22.96 uA
Each of the next currents includes elastic scattering, 1 V/um
Forward emission added (path 15 nm): 21.94 uA
Phonon occupation at 300 K: 0.00206
Also with that occupation: 20.64 uA
Heat per length: 20.6 W/m
Thermal conductance per length: 0.15 W/(K m)
Tube temperature from that heat: 438 K
Phonon occupation at that temperature: 0.0146
Current at that temperature: 14.84 uA
Phonon occupation at 800 K: 0.109
Current with 800 K optical phonons: 4.32 uA
Rough burning temperature in air: 870 K
Field at which heating reaches it, for the same current as in the heat per length: 4.1 V/um
Voltage along the tube: 3.00 V
Sum of the potential steps at ideal contacts: 0.138 V
Ballistic current at tube voltage: 465 uA
Thermal energy kT at 300 K: 0.0259 eV
Tube diameter: 1.36 nm
Next subband edge above crossing: 0.83 eV
Interband tunnelling distance: 1669 nm
Midgap decay length of that subband: 0.69 nm
verified
```
